# Point groups and k-linear spin splitting of a spin-half band at Gamma, part 2

Which spin splittings linear in the wavevector \(\mathbf k\) does a crystal's point group allow near Gamma, and where does the spin point? Time-reversal symmetry holds, and the doublet transforms as spin one half times a real one-dimensional representation. Its Hamiltonian is

\[
H_1(\mathbf k)=\sum_{ij}k_iA_{ij}\sigma_j ,
\tag{1}
\]

with \(\sigma_j\) the doublet's Pauli matrices and \(A\) real, in meV nm. Equivalently \(H_1=\mathbf b\cdot\boldsymbol\sigma\), with splitting \(2|\mathbf b|\) and

\[
b_j=\sum_i k_iA_{ij},\qquad \mathbf b=A^{T}\mathbf k .
\tag{3}
\]

Time reversal lets only odd powers of \(\mathbf k\) multiply Pauli matrices. A point-group element \(R\) must leave the Hamiltonian unchanged under

\[
\mathbf k\to R\mathbf k,\qquad \boldsymbol\sigma\to P\boldsymbol\sigma ,
\tag{5}
\]

where \(P=\det(R)R\). Theorem 1 forbids linear terms in groups with inversion and in Td, C3h and D3h. Its table includes:

| Groups | Allowed linear terms | Constants |
|---|---|---|
| C3, C4, C6 | \(k_x\sigma_x+k_y\sigma_y,\ k_z\sigma_z,\ k_y\sigma_x-k_x\sigma_y\) | 3 |
| D3, D4, D6 | \(k_x\sigma_x+k_y\sigma_y,\ k_z\sigma_z\) | 2 |
| C2v | \(k_x\sigma_y,\ k_y\sigma_x\) | 2 |
| C3v, C4v, C6v | \(k_y\sigma_x-k_x\sigma_y\) | 1 |
| D2d | \(k_x\sigma_x-k_y\sigma_y\) | 1 |
| T, O | \(\mathbf k\cdot\boldsymbol\sigma\) | 1 |

The main axis is \(z\); Dn and D2d have a twofold axis along \(x\), Cnv a mirror normal to \(x\). In the first two rows, the terms have coefficients \(p\), \(c\) and \(r\), in the order listed.

Chiral groups contain only proper rotations and allow the scalar \(\mathbf k\cdot\boldsymbol\sigma\). Polar groups fix a nonzero polar vector and allow a vector part, built from \(\mathbf k\times\boldsymbol\sigma\). The rest of \(A\) is traceless symmetric.

The physical spin \(\mathbf s\), in units of \(\hbar/2\), obeys

\[
s_i=\sum_jM_{ij}\sigma_j,\qquad M=RMR^T ,
\tag{8}
\]

with \(M\) real. To leading order the upper state has spin \(M\mathbf b/|\mathbf b|\). For Cnv with \(n\ge3\), \(M=\operatorname{diag}(m,m,m')\). Radial means spin along the line of \(\mathbf k\); tangential means perpendicular to it. Theorem 2: symmetry enforces tangential textures only in C3v, C4v and C6v, and radial ones for every direction only in T and O.

**Dn, \(n=3,4,6\).** Here \(\mathbf b=(pk_x,pk_y,ck_z)\), and \(M\) is again \(\operatorname{diag}(m,m,m')\), because the twofold axis removes its antisymmetric part. The texture is radial in the basal plane and along the axis, but not in general between them. For \(p=5\) and \(c=2\) meV nm, with \(M=\mathbb 1\) and \(\mathbf k\propto(1,0,1)\), the vector \(\mathbf b\) is along \((5,0,2)\). Its angle to \(\mathbf k\) is

\[
\arccos\frac{5+2}{\sqrt2\,\sqrt{5^2+2^2}}=23.2^\circ .
\]

**Cn, \(n=3,4,6\).** These groups are both polar and chiral. In the basal plane \(\mathbf b=p(k_x,k_y)+r(k_y,-k_x)\), a sum of radial and tangential parts.

**D2d.** This group is neither polar nor chiral. With \(\mathbf b\propto(k_x,-k_y)\), a wavevector at angle \(\phi\) has \(\mathbf b\) at \(-\phi\), up to an overall sign. The texture is radial along \(x\) and \(y\) and tangential along the diagonals.

**C2v.** Here \(\mathbf b=(A_{yx}k_y,A_{xy}k_x,0)\) and \(\mathbf k\cdot\mathbf b=(A_{xy}+A_{yx})k_xk_y\). Although the group is polar, the texture is tangential in general only when \(\mathbf k\) lies in a mirror plane.

### A radial texture with reversed spin

A p shell shows why \(M\) matters. Take

\[
H=\lambda\,\mathbf L\cdot\boldsymbol\sigma+c\,\mathbf k\cdot\mathbf L,\qquad \lambda>0,
\]

where \(\boldsymbol\sigma\) is now the physical spin and \(\mathbf L\) is in units of \(\hbar\). The second term is a pseudoscalar, so all mirrors are absent and all rotations are kept. Since \(\mathbf L\cdot\boldsymbol\sigma=j(j+1)-2-\tfrac34\), its value is \(-2\) for \(j=\tfrac12\) and \(+1\) for \(j=\tfrac32\). The lowest level is the doublet

\[
|j=\tfrac12,m=\tfrac12\rangle=\sqrt{\tfrac23}\,|1,\downarrow\rangle-\sqrt{\tfrac13}\,|0,\uparrow\rangle
\]

and its partner. In this state \(\langle L_z\rangle=\tfrac23\) and \(\langle\sigma_z\rangle=-\tfrac23+\tfrac13=-\tfrac13\). By rotational symmetry the projected operators are \(\mathbf L\to\tfrac23\boldsymbol\tau\) and \(\boldsymbol\sigma\to-\tfrac13\boldsymbol\tau\), with \(\boldsymbol\tau\) the Pauli matrices of the doublet. To first order the splitting is \(\tfrac43|c|k\). For \(c>0\) the upper state has physical spin \(-\tfrac13\mathbf k/k\): radial, but inward. Diagonalization of the six-state model at \(ck=10^{-4}\lambda\) gave a ratio 1.3333 and a spin projection \(-0.3333\).

### Proposition 3: what replaces the linear term in Td

The lowest spin splitting allowed in Td is cubic and has one constant \(\gamma\):

\[
\mathbf b=\gamma\big[k_x(k_y^2-k_z^2),\ k_y(k_z^2-k_x^2),\ k_z(k_x^2-k_y^2)\big].
\tag{9}
\]

**Proof.** Second-order splitting is excluded by time reversal. At third order, consider \(b_x\), which multiplies \(\sigma_x\). The twofold rotation about \(x\) preserves \(\sigma_x\), so \(b_x\) has an even total power of \(k_y\) and \(k_z\), and hence an odd power of \(k_x\). The twofold rotation about \(z\) reverses \(\sigma_x\), so the total power of \(k_x\) and \(k_y\) is odd. The powers of \(k_y\) and \(k_z\) are then both even, and

\[
b_x=k_x(\lambda_1k_x^2+\lambda_2k_y^2+\lambda_3k_z^2).
\]

The threefold rotation gives \(b_y=k_y(\lambda_1k_y^2+\lambda_2k_z^2+\lambda_3k_x^2)\), and \(b_z\) by the next cyclic step. The mirror exchanging \(x\) and \(y\) sends \(\sigma_x\to-\sigma_y\). The \(\sigma_x\) term must become the \(\sigma_y\) term:

\[
-k_y(\lambda_1k_y^2+\lambda_2k_x^2+\lambda_3k_z^2)
=k_y(\lambda_1k_y^2+\lambda_2k_z^2+\lambda_3k_x^2).
\]

Hence \(\lambda_1=0\) and \(\lambda_3=-\lambda_2\). With \(\lambda_2=\gamma\) this is (9). The \(z\) component obeys the same conditions. ∎

A lattice model shows the difference between the orders. It is a nearest-neighbour zincblende lattice with s and p orbitals. The s and p energies are \(-8\) and 1 eV on the anion, \(-3\) and 4 eV on the cation. The hoppings are \(-1.7\) eV (s to s), 2.4 eV (anion s to cation p), \(-2.0\) eV (anion p to cation s, both times the bond's direction cosine), and 3.0 and \(-0.75\) eV (p to p, sigma and pi). The coefficients of \(\mathbf L\cdot\boldsymbol\sigma\) are 0.4 and 0.1 eV on anion and cation. Doubling \(k\) along \([110]\) from 0.02 inverse lattice constants gave splitting powers 2.997 for the conduction band and 3.000 for the split-off band.

Strengthening the hopping of one bond by 5% lowers the symmetry to C3v. Stretching all bond vectors by 2% along \(z\) lowers it to D2d. In both, doubling \(k\) from 0.001 gave power 1.000 for the split-off band, for \(\mathbf k\) perpendicular to the polar axis and along \([100]\) respectively. The spin was tangential in the first case and radial in the second.

### Where the spin-half assumption fails

The absence of a linear term in Td, C3h and D3h is not a property of every band. For the Td quartet with \(J=\tfrac32\), the term

\[
k_x\{J_x,J_y^2-J_z^2\}+\text{cyclic permutations}
\]

is allowed. The operator is odd under time reversal, like \(\mathbf k\). Under the mirror exchanging \(x\) and \(y\), the first term becomes \(-k_y\{J_y,J_x^2-J_z^2\}=k_y\{J_y,J_z^2-J_x^2\}\), which is the second. The twofold and threefold rotations also preserve the sum. For \(J=\tfrac12\) it vanishes, because \(J_x^2=J_y^2=J_z^2\). For \(J=\tfrac32\) it does not: \(J_x^2-J_y^2=\tfrac12(J_+^2+J_-^2)\) connects \(m=-\tfrac12\) to \(m=\tfrac32\), and the anticommutator with \(J_z\) multiplies this element by \(\tfrac32-\tfrac12=1\).

In D3h, the doublet \(m=\pm\tfrac32\) allows a term linear in \(k_z\). A rotation by \(\theta\) about \(z\) gives an operator connecting its two states a phase \(e^{\pm3i\theta}\). This is 1 for the threefold rotation. For the horizontal mirror, which acts on spin as a half turn, it is \(-1\) and cancels the sign of \(k_z\). The horizontal twofold axis exchanges the two states. Of the two Hermitian operators connecting them it leaves one even and one odd. Both are odd under time reversal, as is every traceless Hermitian operator on a Kramers doublet, and so is \(k_z\). The twofold axis also reverses \(k_z\), so the operator that is odd under it can multiply \(k_z\). C3h has no such axis, so both operators can. The table also fails for such doublets in groups that allow a linear term: in C6v the doublet \(m=\pm\tfrac32\) has none, and in C3v its single term is linear in \(k_z\).

### Example: a gated [001] quantum well

A well grown along \([001]\) in a zincblende semiconductor joins several of these groups. The parameters are rough values for an InGaAs well: mass 0.05 electron masses, width 10 nm, \(\gamma=27\) meV nm³ and density \(10^{12}\) cm⁻². The gate-induced polar constant is set to \(\alpha=5\) meV nm, with the same sign as \(\gamma\); the opposite relative sign exchanges the results for \([110]\) and \([1\bar10]\).

The bulk crystal has group Td and no linear term. In the lowest level of a symmetric well, \(\langle k_z\rangle=0\), but \(\langle k_z^2\rangle\ne0\). Averaging (9) gives

\[
b_x=\gamma k_x(k_y^2-\langle k_z^2\rangle),\quad
b_y=\gamma k_y(\langle k_z^2\rangle-k_x^2),\quad b_z=0 .
\tag{10}
\]

The linear part is \(\beta(-k_x\sigma_x+k_y\sigma_y)\) with \(\beta=\gamma\langle k_z^2\rangle\). This is the D2d form. The gate field adds \(\alpha(k_y\sigma_x-k_x\sigma_y)\) and lowers the group to C2v, with mirrors containing \([110]\) and \([1\bar10]\). For a wavevector at angle \(\phi\) to \([100]\),

\[
\mathbf b=k(\alpha\sin\phi-\beta\cos\phi,\ -\alpha\cos\phi+\beta\sin\phi).
\]

Squaring the components gives \(\alpha^2+\beta^2\) from the squares and \(-4\alpha\beta\sin\phi\cos\phi\) from the cross terms, so the splitting is

\[
\Delta=2k\sqrt{\alpha^2+\beta^2-2\alpha\beta\sin2\phi}.
\tag{11}
\]

With hard walls, \(\langle k_z^2\rangle=(\pi/10)^2=0.0987\) nm⁻², so \(\beta=27\times0.0987=2.67\) meV nm. The Fermi wavevector is \(k_F=\sqrt{2\pi\times0.01}=0.251\) nm⁻¹. Then

\[
\Delta_{[110]}=2k_F(\alpha-\beta)=1.17\ \text{meV},\qquad
\Delta_{[1\bar10]}=2k_F(\alpha+\beta)=3.84\ \text{meV}.
\]

Along \([100]\) the spin of the upper state, with \(M=\mathbb 1\), makes an angle of \(118^\circ\) with \(\mathbf k\). With \(\alpha\) alone the angle would be \(90^\circ\) and the splitting 2.51 meV. A cubic chiral crystal with the same constant and wavevector would have the same splitting and an angle of \(0^\circ\).

The cubic terms in (10) have magnitude \(\gamma k^3/2\) along both diagonals. They add to the linear field along \([110]\) and oppose it along \([1\bar10]\). The splittings become 1.60 and 3.42 meV.

Real barriers are finite, and this changes the splittings more than the cubic terms do. For a 0.5 eV barrier, with the same mass and \(\gamma\) throughout, \(\beta\) falls from 2.67 to about 1.4 meV nm, with or without a gate field of 0.10 MV/cm; a stronger field squeezes the state and raises \(\beta\) again. With 1.4 meV nm and the cubic terms, at the same \(\alpha\) and density, the splittings are about 2.2 and 2.8 meV. The hard-wall model therefore greatly overstates the anisotropy. Other microscopic sources that respect C2v can change the two linear constants but cannot add a third in-plane linear term.

The remaining effects are sized for the same well.

- **Disorder:** for a mobility of 50,000 cm²/Vs the transport time \(\tau\) gives \(\hbar/\tau=0.46\) meV, below the splittings but not negligible. If small-angle scattering dominates, the level broadening is larger than this and can exceed the splittings.
- **Temperature:** the thermal energy is 0.34 meV at 4 K. At 300 K it is 26 meV, so both spin branches are then almost equally occupied near the Fermi level.
- **Band shape:** with a 0.8 eV gap, the two-band dispersion raises the mass at the Fermi level by about 22%; the first-order estimate printed below gives 24%. At fixed density this leaves \(k_F\) in (11) unchanged.
- **Higher levels:** for a parabolic band the next level lies about 145 meV above the first, against a Fermi energy of 48 meV. Nonparabolicity lowers both numbers, and only the first level stays occupied at low temperature.
- **Sheet charge:** the electrons' own field is left out of the model. With a relative permittivity of 13.9, the field changes by \(en/\varepsilon=0.13\) MV/cm across the sheet, comparable to the gate field below, so one-sided doping gives a polar term without any gate.
- **Gate field:** if \(\alpha\) divided by the field is 0.5 e nm², the field is 0.10 MV/cm, half of a rough breakdown field of 0.2 MV/cm, and the drop across the well is 0.10 eV. This ratio is an assumed input, and it is optimistic. The bulk band estimate is \(\tfrac{e\Pi^2}{3}\big[E_g^{-2}-(E_g+\Delta_0)^{-2}\big]\), where \(E_g\) is the gap, \(\Delta_0\) the valence spin-orbit splitting and \(\Pi\) the coupling between conduction and valence bands. With \(E_g=0.8\) eV, \(\Delta_0=0.33\) eV and \(\Pi^2=0.64\) eV² nm², which corresponds to the mass used here, it gives only 0.17 e nm². The field would then have to be about 0.30 MV/cm. This exceeds the rough bulk breakdown value, but that value is only a guide for a 10 nm layer, where the drop of 0.30 eV stays below the gap. The value \(\alpha=5\) meV nm therefore illustrates the symmetry argument; it is not shown to be reachable with a gate alone.

The numerical output below lists most of these values together with the constants found for each point group without inversion. The finite-barrier values of \(\beta\) printed there carry a grid error of about 1%.

## Computed results

```
group: order, constants (scalar+vector+traceless), entries k_i sigma_j
C1: 1, 9 (1+3+5), xx xy xz yx yy yz zx zy zz
C2: 2, 5 (1+1+3), xx xy yx yy zz
C3: 3, 3 (1+1+1), xx xy yx yy zz
C4: 4, 3 (1+1+1), xx xy yx yy zz
C6: 6, 3 (1+1+1), xx xy yx yy zz
D2: 4, 3 (1+0+2), xx yy zz
D3: 6, 2 (1+0+1), xx yy zz
D4: 8, 2 (1+0+1), xx yy zz
D6: 12, 2 (1+0+1), xx yy zz
T: 12, 1 (1+0+0), xx yy zz
O: 24, 1 (1+0+0), xx yy zz
Cs: 2, 4 (0+2+2), xz yz zx zy
C2v: 4, 2 (0+1+1), xy yx
C3v: 6, 1 (0+1+0), xy yx
C4v: 8, 1 (0+1+0), xy yx
C6v: 12, 1 (0+1+0), xy yx
S4: 4, 2 (0+0+2), xx xy yx yy
D2d: 8, 1 (0+0+1), xx yy
C3h: 6, 0 (0+0+0), none
D3h: 12, 0 (0+0+0), none
Td: 24, 0 (0+0+0), none
groups allowing a linear term: 18 of 32
tangential for every k: C3v C4v C6v
radial for every k: O T
radial for k in basal plane: D3 D4 D6 O T
linear constants, Td J=3/2 quartet: 1 ; D3h +-3/2 doublet: 1
cubic constants: Td 1, D3h 2, C3h 4
lattice power of k, Td conduction 2.997, Td split-off 3.000
lattice power of k, C3v 1.000, D2d 1.000, D2 1.000
lattice |spin.k|, C3v 0.0000, D2d [100] 1.0000, D2d [110] 0.0000
p-shell chiral model: splitting/(c k) 1.3333, <sigma>.k/|k| -0.3333
inputs: mass 0.05 m0, width 10.0 nm, barrier 0.5 eV, gap 0.8 eV
inputs: gamma 27.0 meV nm^3, alpha 5.0 meV nm, density 1e+12 cm^-2
inputs: alpha/field 0.5 e nm^2, mobility 50000 cm2/Vs
Fermi wavevector 0.2507 nm^-1, Fermi energy 47.9 meV
hard-wall <kz^2> 0.0987 nm^-2, beta 2.665 meV nm
linear splitting [110] 1.171 meV, [1-10] 3.843 meV
with cubic term [110] 1.596 meV, [1-10] 3.417 meV
upper-state spin angle to k: [100] 118.1 deg, [110] 90.0 deg
alpha-only or equal chiral constant: splitting 2.507 meV
spin angle to k=[100]: polar 90.0 deg, cubic chiral 0.0 deg
D4 constants (5.0, 2.0) meV nm, k 45 deg off axis: spin angle 23.2 deg
beta, finite barrier 1.361 meV nm, with gate field 1.426 meV nm
finite-well subband spacing 140.8 meV, with field 145.0 meV
nonparabolic mass ratio at Fermi level 1.241
broadening hbar/tau 0.463 meV
thermal energy 4 K 0.345 meV, 300 K 25.85 meV
gate field 0.100 MV/cm, rough breakdown 0.2 MV/cm
field drop across well 100 meV, interband tunnelling exponent 64.4
```
